# Bayesian error-estimation ensemble for density functionals: Hessian, temperature and frozen-density propagation: a program that tests the result

```python
"""Bayesian error-estimation ensemble for a linearly parametrized functional.

Result under test: for the cost C(a) = |Phi a - y|^2/2 + omega^2 |a|^2/2 with
minimum a0 and Hessian H, the ensemble exp(-C/T) has covariance T H^-1, and
T = S0/N_eff makes the summed ensemble variance on the training set equal to
the summed squared residual S0, where N_eff = tr(Phi H^-1 Phi^T).
For a new reaction the spread is sigma = sqrt(T x.H^-1.x), x being the
derivative of its energy with respect to a at the fixed densities of a0.
Parameters a: weights of (Slater - PBE) exchange, (B88 - PBE) exchange and
(LYP - PBE) correlation, added to PBE. Energies in eV unless marked.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize
from pyscf import gto, scf, dft, cc, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BASIS = "6-31g*"
OMEGA = 0.2  # regularization strength, eV

# fixed geometries in angstrom
GEOMETRY = {
    "H2": "H 0 0 0; H 0 0 0.74",
    "N2": "N 0 0 0; N 0 0 1.10",
    "CO": "C 0 0 0; O 0 0 1.13",
    "F2": "F 0 0 0; F 0 0 1.41",
    "HF": "F 0 0 0; H 0 0 0.92",
    "H2O": "O 0 0 0; H 0.759 0 0.588; H -0.759 0 0.588",
    "NH3": "N 0 0 0; H 0.938 0 0.376; H -0.469 0.812 0.376; H -0.469 -0.812 0.376",
    "CH4": "C 0 0 0; H 0.629 0.629 0.629; H -0.629 -0.629 0.629; "
           "H -0.629 0.629 -0.629; H 0.629 -0.629 -0.629",
    "C2H2": "C 0 0 0; C 0 0 1.20; H 0 0 -1.06; H 0 0 2.26",
    "C2H4": "C 0 0 0.665; C 0 0 -0.665; H 0.929 0 1.235; H -0.929 0 1.235; "
            "H 0.929 0 -1.235; H -0.929 0 -1.235",
    "HCN": "C 0 0 0; N 0 0 1.15; H 0 0 -1.07",
    "H2CO": "C 0 0 0; O 0 0 1.21; H 0.941 0 -0.588; H -0.941 0 -0.588",
    "H2O2": "O 0 0 0; O 0 0 1.45; H 0.955 0 -0.168; H -0.404 0.866 1.618",
}
TRAINING = {
    "CO+3H2->CH4+H2O": {"CO": -1, "H2": -3, "CH4": 1, "H2O": 1},
    "F2+H2->2HF": {"F2": -1, "H2": -1, "HF": 2},
    "C2H2+3H2->2CH4": {"C2H2": -1, "H2": -3, "CH4": 2},
    "C2H4+2H2->2CH4": {"C2H4": -1, "H2": -2, "CH4": 2},
    "HCN+3H2->CH4+NH3": {"HCN": -1, "H2": -3, "CH4": 1, "NH3": 1},
    "H2CO+2H2->CH4+H2O": {"H2CO": -1, "H2": -2, "CH4": 1, "H2O": 1},
    "H2O2+H2->2H2O": {"H2O2": -1, "H2": -1, "H2O": 2},
}
TARGET = {"N2": -1, "H2": -3, "NH3": 2}


def functional(a):
    """Functional string; terms joined by '+', also before negative weights."""
    exchange = (("SLATER", a[0]), ("B88", a[1]), ("PBE", 1 - a[0] - a[1]))
    correlation = (("LYP", a[2]), ("PBE", 1 - a[2]))
    return ",".join("+".join(f"{w:.12f}*{name}" for name, w in part)
                    for part in (exchange, correlation))


def kohn_sham(mol, a, start=None):
    """Self-consistent calculation, optionally reusing grid and density."""
    mf = dft.RKS(mol)
    mf.xc = functional(a)
    mf.conv_tol = 1e-10
    mf.small_rho_cutoff = 0
    if start is None:
        mf.grids.level = 1
        mf.kernel()
    else:
        mf.grids = start.grids
        mf.kernel(dm0=start.make_rdm1())
    assert mf.converged
    return mf


def features(mf):
    """Derivatives of the energy with respect to a at fixed density, in eV."""
    dm = mf.make_rdm1()
    e = {code: float(mf._numint.nr_rks(mf.mol, mf.grids, code, dm)[1])
         for code in ("PBE,", "SLATER,", "B88,", ",PBE", ",LYP")}
    return EV * np.array([e["SLATER,"] - e["PBE,"], e["B88,"] - e["PBE,"],
                          e[",LYP"] - e[",PBE"]])


def coupled_cluster(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    core = sum(mol.atom_charge(i) > 2 for i in range(mol.natm))
    solver = cc.CCSD(mf, frozen=core) if core else cc.CCSD(mf)
    solver.kernel()
    assert mf.converged and solver.converged
    triples = solver.ccsd_t() if mol.nelectron > 2 else 0.0
    return EV * (solver.e_tot + triples)


def combine(reaction, table):
    return sum(c * table[s] for s, c in reaction.items())


def fit(phi, y, omega):
    """Minimum, Hessian, effective parameter number and matched temperature."""
    hess = phi.T @ phi + omega**2 * np.eye(phi.shape[1])
    best = np.linalg.solve(hess, phi.T @ y)
    n_eff = np.trace(phi @ np.linalg.solve(hess, phi.T))
    return best, hess, n_eff, np.sum((phi @ best - y)**2) / n_eff


# ---- electronic-structure data -------------------------------------------
molecule = {s: gto.M(atom=g, basis=BASIS, verbose=0) for s, g in GEOMETRY.items()}
pbe = {s: kohn_sham(m, np.zeros(3)) for s, m in molecule.items()}
e_pbe = {s: EV * mf.e_tot for s, mf in pbe.items()}
x_pbe = {s: features(mf) for s, mf in pbe.items()}
e_ref = {s: coupled_cluster(m) for s, m in molecule.items()}

Phi = np.array([combine(r, x_pbe) for r in TRAINING.values()])
ref = np.array([combine(r, e_ref) for r in TRAINING.values()])
y = ref - np.array([combine(r, e_pbe) for r in TRAINING.values()])
N, M = Phi.shape
a0, H, n_eff, T = fit(Phi, y, OMEGA)
residual = Phi @ a0 - y
S0 = residual @ residual
cov = T * np.linalg.inv(H)
sigma_train = np.sqrt(np.einsum("im,mn,in->i", Phi, cov, Phi))


def cost(a):
    a = np.asarray(a)
    return (0.5 * np.sum((a @ Phi.T - y)**2, axis=-1)
            + 0.5 * OMEGA**2 * np.sum(a**2, axis=-1))


C0 = float(cost(a0))

# minimum by direct search, Hessian by finite differences of the cost
search = minimize(cost, np.zeros(M), method="Nelder-Mead",
                  options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 5000,
                           "maxfev": 5000})
assert np.allclose(search.x, a0, atol=1e-5)
unit = 0.1 * np.eye(M)
H_num = np.array([[(cost(a0 + p + q) - cost(a0 + p - q) - cost(a0 - p + q)
                    + cost(a0 - p - q)) / 0.04 for q in unit] for p in unit])
assert np.allclose(H_num, H, atol=1e-8 * np.abs(H).max())

# effective parameter number as response of refitted values to their data
augmented = np.vstack([Phi, OMEGA * np.eye(M)])


def refitted(data):
    padded = np.concatenate([data, np.zeros(M)])
    return Phi @ np.linalg.lstsq(augmented, padded, rcond=None)[0]


response = sum((refitted(y + 0.1 * e)[i] - refitted(y - 0.1 * e)[i]) / 0.2
               for i, e in enumerate(np.eye(N)))
assert abs(response - n_eff) < 1e-8

# moments of exp(-C/T) by quadrature (Hessian axes only place the points)
curv, axes = np.linalg.eigh(H)
t = np.linspace(-7, 7, 41)
u = np.stack(np.meshgrid(t, t, t, indexing="ij"), axis=-1).reshape(-1, M)
points = a0 + np.sqrt(T) * (u / np.sqrt(curv)) @ axes.T
c_points = cost(points)
weight = np.exp(-(c_points - C0) / T)
weight /= weight.sum()
mean_a = weight @ points
mean_cost = weight @ c_points
pred = points @ Phi.T
var_quad = weight @ (pred - weight @ pred)**2
assert np.allclose(mean_a, a0, atol=1e-7)
assert abs(var_quad.sum() / S0 - 1) < 1e-6
assert abs(mean_cost / (C0 + M * T / 2) - 1) < 1e-6
# matching holds for the sum, not datum by datum
assert np.max(np.abs(var_quad - residual**2)) > 1e-3 * S0
# a temperature from the full regularized cost overshoots
# (points are spread out so that the wider ensemble is covered)
T_full = 2 * C0 / n_eff
wide = a0 + np.sqrt(T_full / T) * (points - a0)
w_full = np.exp(-(cost(wide) - C0) / T_full)
w_full /= w_full.sum()
sum_full = np.sum(w_full @ ((wide - a0) @ Phi.T)**2)
assert sum_full > S0

# replicated data leave the ensemble unchanged if omega^2 is scaled with
# the number of copies (four copies, doubled omega)
_, H4, _, T4 = fit(np.tile(Phi, (4, 1)), np.tile(y, 4), 2 * OMEGA)
assert np.allclose(T4 * np.linalg.inv(H4), cov, rtol=1e-8, atol=1e-12)

# leave-one-out calibration
loo_error, loo_sigma = [], []
for i in range(N):
    keep = np.arange(N) != i
    b, h, _, temp = fit(Phi[keep], y[keep], OMEGA)
    loo_error.append(Phi[i] @ b - y[i])
    loo_sigma.append(np.sqrt(temp * Phi[i] @ np.linalg.solve(h, Phi[i])))
loo_error, loo_sigma = np.array(loo_error), np.array(loo_sigma)

# ---- held-out reaction -----------------------------------------------------
best = {s: kohn_sham(molecule[s], a0, pbe[s]) for s in TARGET}
e_best = {s: EV * mf.e_tot for s, mf in best.items()}
x_best = {s: features(mf) for s, mf in best.items()}
x = combine(TARGET, x_best)
sigma = np.sqrt(x @ cov @ x)
x_old = combine(TARGET, x_pbe)
sigma_old = np.sqrt(x_old @ cov @ x_old)
center = combine(TARGET, e_best)
center_frozen = combine(TARGET, e_pbe) + a0 @ x_old
sigma_species = {s: np.sqrt(v @ cov @ v) for s, v in x_best.items()}
independent = np.sqrt(sum((c * sigma_species[s])**2 for s, c in TARGET.items()))

# explicit ensemble, the same draws for all species
draws = 20000
v = np.random.default_rng(7).standard_normal((draws, M))
delta = np.sqrt(T) * (v / np.sqrt(curv)) @ axes.T
species_shift = {s: delta @ x_best[s] for s in TARGET}
sigma_draws = np.std(combine(TARGET, species_shift))
assert abs(sigma_draws / sigma - 1) < 5 / np.sqrt(2 * draws)

# self-consistent energies along the one-standard-deviation displacement
step = cov @ x / sigma
lambdas = (-1.0, -0.5, 0.5, 1.0)
relaxed = {lam: {s: EV * kohn_sham(molecule[s], a0 + lam * step, best[s]).e_tot
                 for s in TARGET} for lam in lambdas}
omitted = {lam: {s: e_best[s] + lam * step @ x_best[s] - relaxed[lam][s]
                 for s in TARGET} for lam in lambdas}
# linearity at fixed density, from a full energy evaluation
probe = dft.RKS(molecule["N2"])
probe.xc = functional(a0 + step)
probe.grids = best["N2"].grids
frozen_energy = EV * probe.energy_tot(dm=best["N2"].make_rdm1())
assert abs(frozen_energy - e_best["N2"] - step @ x_best["N2"]) < 1e-6
# upper bound for every species (allowance: SCF convergence)
assert all(d > -1e-7 for table in omitted.values() for d in table.values())
# first derivative with the cubic term removed by extrapolation
e_sc = {lam: combine(TARGET, relaxed[lam]) for lam in lambdas}
slope_full = (e_sc[1.0] - e_sc[-1.0]) / 2
slope_half = e_sc[0.5] - e_sc[-0.5]
slope = (4 * slope_half - slope_full) / 3
assert abs(slope / sigma - 1) < 2e-3
# omitted relaxation is of second order
even = {h: sum(omitted[h][s] + omitted[-h][s] for s in TARGET) / 2
        for h in (0.5, 1.0)}
order_ratio = even[1.0] / even[0.5]
assert abs(order_ratio - 4) < 0.3

# ---- output ----------------------------------------------------------------
print(f"training reactions N = {N}, parameters M = {M}, omega = {OMEGA} eV")
print("reaction: reference, PBE error, fit residual, ensemble sigma (eV)")
for i, name in enumerate(TRAINING):
    print(f"  {name}: {ref[i]:.3f}, {-y[i]:.3f}, {residual[i]:.3f}, {sigma_train[i]:.3f}")
print("feature rows Phi (eV): Slater-PBE x, B88-PBE x, LYP-PBE c")
for name, row in zip(TRAINING, Phi):
    print(f"  {name}: " + ", ".join(f"{q:.4f}" for q in row))
print("best parameters a0:", ", ".join(f"{q:.4f}" for q in a0))
print("parameter standard deviations:", ", ".join(f"{q:.4f}" for q in np.sqrt(np.diag(cov))))
print("Hessian eigenvalues (eV^2):", ", ".join(f"{q:.4f}" for q in curv))
print(f"summed squared residual S0 = {S0:.5f} eV^2")
print(f"minimum cost C0 = {C0:.5f} eV^2")
print(f"effective parameters N_eff = {n_eff:.4f}; from refits {response:.4f}")
print(f"temperature T = {T:.5f} eV^2")
print(f"summed ensemble variance by quadrature = {var_quad.sum():.5f} eV^2")
print(f"same with T from full cost = {sum_full:.5f} eV^2")
print(f"mean cost by quadrature = {mean_cost:.5f} eV^2")
print(f"rms PBE error = {np.sqrt(np.mean(y**2)):.4f} eV")
print(f"rms residual = {np.sqrt(S0 / N):.4f} eV")
print(f"rms leave-one-out error = {np.sqrt(np.mean(loo_error**2)):.4f} eV")
print(f"rms leave-one-out sigma = {np.sqrt(np.mean(loo_sigma**2)):.4f} eV")
print(f"rms of leave-one-out error/sigma = {np.sqrt(np.mean((loo_error / loo_sigma)**2)):.3f}")
print("held-out reaction N2+3H2->2NH3")
print("features x at a0 densities (eV):", ", ".join(f"{q:.4f}" for q in x))
print(f"reference energy = {combine(TARGET, e_ref):.4f} eV")
print(f"PBE energy = {combine(TARGET, e_pbe):.4f} eV")
print(f"fitted functional, self-consistent = {center:.4f} eV")
print(f"fitted functional, PBE densities = {center_frozen:.4f} eV")
print(f"error of fitted functional = {center - combine(TARGET, e_ref):.4f} eV")
print(f"ensemble sigma = {sigma:.4f} eV; from {draws} draws {sigma_draws:.4f} eV")
print(f"sigma with features at PBE densities = {sigma_old:.4f} eV")
print("sigma of total energies (eV):", ", ".join(f"{s} {q:.4f}" for s, q in sigma_species.items()))
print(f"sigma if species were independent = {independent:.4f} eV")
print("one-sigma displacement of a:", ", ".join(f"{q:.4f}" for q in step))
print(f"self-consistent slope along it = {slope:.5f} eV (sigma {sigma:.5f} eV)")
for lam in (-1.0, 1.0):
    print(f"lambda {lam:+.0f}: self-consistent shift {e_sc[lam] - center:.5f} eV; omitted relaxation (meV) "
          + ", ".join(f"{s} {1e3 * d:.3f}" for s, d in omitted[lam].items()))
print(f"relaxation ratio, full to half displacement = {order_ratio:.3f}")
for w in (0.1, 0.2, 0.4):
    _, h, ne, temp = fit(Phi, y, w)
    print(f"omega {w} eV: N_eff {ne:.3f}, T {temp:.5f} eV^2, "
          f"target sigma {np.sqrt(temp * x @ np.linalg.solve(h, x)):.4f} eV")
print("success")
```

It prints:

```
training reactions N = 7, parameters M = 3, omega = 0.2 eV
reaction: reference, PBE error, fit residual, ensemble sigma (eV)
  CO+3H2->CH4+H2O: -1.943, -0.718, -0.025, 0.206
  F2+H2->2HF: -4.720, 0.492, 0.347, 0.214
  C2H2+3H2->2CH4: -4.470, -0.688, -0.106, 0.173
  C2H4+2H2->2CH4: -2.360, -0.337, -0.075, 0.081
  HCN+3H2->CH4+NH3: -2.617, -0.708, -0.066, 0.193
  H2CO+2H2->CH4+H2O: -1.897, -0.143, 0.126, 0.112
  H2O2+H2->2H2O: -3.071, 0.278, 0.176, 0.122
feature rows Phi (eV): Slater-PBE x, B88-PBE x, LYP-PBE c
  CO+3H2->CH4+H2O: -1.5671, 0.1898, 0.3513
  F2+H2->2HF: -0.4451, -0.0436, 0.2417
  C2H2+3H2->2CH4: -1.2776, 0.1847, 0.3011
  C2H4+2H2->2CH4: -0.6072, 0.0833, 0.1489
  HCN+3H2->CH4+NH3: -1.4899, 0.1809, 0.3457
  H2CO+2H2->CH4+H2O: -0.8136, 0.0759, 0.2230
  H2O2+H2->2H2O: -0.2059, -0.0240, 0.1314
best parameters a0: -0.6231, 1.3068, -1.5128
parameter standard deviations: 0.4514, 1.5897, 1.4080
Hessian eigenvalues (eV^2): 0.0408, 0.0781, 8.1793
summed squared residual S0 = 0.18923 eV^2
minimum cost C0 = 0.18231 eV^2
effective parameters N_eff = 1.5028; from refits 1.5028
temperature T = 0.12592 eV^2
summed ensemble variance by quadrature = 0.18923 eV^2
same with T from full cost = 0.36461 eV^2
mean cost by quadrature = 0.37119 eV^2
rms PBE error = 0.5268 eV
rms residual = 0.1644 eV
rms leave-one-out error = 0.2372 eV
rms leave-one-out sigma = 0.1914 eV
rms of leave-one-out error/sigma = 1.204
held-out reaction N2+3H2->2NH3
features x at a0 densities (eV): -1.7139, 0.1683, 0.3615
reference energy = -0.6021 eV
PBE energy = -1.3606 eV
fitted functional, self-consistent = -0.6142 eV
fitted functional, PBE densities = -0.6076 eV
error of fitted functional = -0.0121 eV
ensemble sigma = 0.2441 eV; from 20000 draws 0.2441 eV
sigma with features at PBE densities = 0.2431 eV
sigma of total energies (eV): N2 12.7165, H2 1.0270, NH3 7.7887
sigma if species were independent = 20.3435 eV
one-sigma displacement of a: -0.3021, -0.4727, -0.5366
self-consistent slope along it = 0.24414 eV (sigma 0.24414 eV)
lambda -1: self-consistent shift -0.24369 eV; omitted relaxation (meV) N2 2.555, H2 1.877, NH3 3.868
lambda +1: self-consistent shift 0.24460 eV; omitted relaxation (meV) N2 2.550, H2 1.886, NH3 3.874
relaxation ratio, full to half displacement = 4.000
omega 0.1 eV: N_eff 1.866, T 0.02155 eV^2, target sigma 0.1244 eV
omega 0.2 eV: N_eff 1.503, T 0.12592 eV^2, target sigma 0.2441 eV
omega 0.4 eV: N_eff 1.178, T 0.38531 eV^2, target sigma 0.3917 eV
success
```
